# Cumulant lineshape function, Stokes shift and variance for displaced oscillators

## One displaced mode at zero temperature

Take one vibrational mode with mass-weighted coordinate \(q\) and angular frequency \(\omega\). In the electronic ground state g its potential is \(\omega^2q^2/2\); in the excited state e it is \(\omega^2(q-d)^2/2\). The vibrational ground levels of the two states are separated by \(E_{00}\).

Let \(a=\sqrt{\omega/2\hbar}\,(q+ip/\omega)\) be the lowering operator in g. The lowering operator in e is \(b=a-\sqrt S\), with the Huang-Rhys factor \(S=\omega d^2/2\hbar\). Since \(a|0_g\rangle=0\), we have \(b|0_g\rangle=-\sqrt S|0_g\rangle\). Projecting on the excited-state level \(\langle n_e|\) gives

\[
\sqrt{n+1}\,\langle (n+1)_e|0_g\rangle=-\sqrt S\,\langle n_e|0_g\rangle ,\qquad
|\langle n_e|0_g\rangle|^2=e^{-S}\frac{S^n}{n!}.
\]

The absorption lines lie at \(E_{00}+n\hbar\omega\) with Poisson weights. Their mean is \(E_{00}+\lambda\), where \(\lambda=S\hbar\omega\), and their variance is \(S(\hbar\omega)^2\). Emission from \(|0_e\rangle\) has the same weights at \(E_{00}-n\hbar\omega\), so its mean is \(E_{00}-\lambda\). The means differ by \(2\lambda\).

Summing the lines in the time domain gives

\[
\sum_n e^{-S}\frac{S^n}{n!}e^{-i(E_{00}/\hbar+n\omega)t}
=e^{-iE_{00}t/\hbar}\exp[-S(1-e^{-i\omega t})]
=e^{-i(E_{00}+\lambda)t/\hbar-g(t)},
\]

\[
g(t)=S[(1-\cos\omega t)+i(\sin\omega t-\omega t)].
\]

The term \(-i\omega t\) in the bracket compensates for writing the phase with the mean energy instead of \(E_{00}\). The same structure holds for many modes at any temperature.

## Model and conventions

For many modes,

\[
H_g=\tfrac12\sum_j(p_j^2+\omega_j^2q_j^2),\qquad
H_e=E_{00}+\tfrac12\sum_j[p_j^2+\omega_j^2(q_j-d_j)^2].
\]

The normal modes and frequencies are the same in both states, and the transition dipole is independent of the coordinates (Condon approximation). The vibrations are thermal in g before absorption and thermal in e before emission. Lineshapes have unit area and omit photon-frequency prefactors and lifetime broadening.

Expanding the square gives

\[
H_e-H_g=E_{00}+\lambda-\sum_j\omega_j^2d_jq_j,\qquad
\lambda=\tfrac12\sum_j\omega_j^2d_j^2=\sum_j\hbar\omega_jS_j .
\]

In g, \(\langle q_j\rangle=0\), so the mean gap is \(\hbar\omega_v=E_{00}+\lambda\) and its fluctuation is \(U=-\sum_j\omega_j^2d_jq_j\). Define the spectral density

\[
J(\omega)=\pi\sum_jS_j\omega_j^2\,\delta(\omega-\omega_j),\qquad
\lambda=\frac{\hbar}{\pi}\int_0^\infty\frac{J(\omega)}{\omega}\,d\omega .
\]

Here \(J\) has units of angular frequency. Other normalizations of \(J\) change the prefactors below.

## The second cumulant

Let \(P_a\) be the thermal population of vibrational level \(a\) of g. Then

\[
\sigma_A(\omega)=\sum_{ab}P_a|\langle b|a\rangle|^2\delta\!\left(\omega-\frac{E_b-E_a}{\hbar}\right)
=\frac1{2\pi}\int_{-\infty}^{\infty}e^{i\omega t}\Phi_A(t)\,dt,
\]

\[
\Phi_A(t)=\langle e^{iH_gt/\hbar}e^{-iH_et/\hbar}\rangle_g .
\]

The second form follows by writing the delta function as a Fourier integral and summing over complete sets. Write \(\Phi_A=e^{-i\omega_vt}\langle W(t)\rangle_g\), with \(W=e^{iH_gt/\hbar}e^{-i(H_e-\hbar\omega_v)t/\hbar}\). Differentiation gives

\[
\dot W=-\frac i\hbar U(t)W,\qquad U(t)=e^{iH_gt/\hbar}Ue^{-iH_gt/\hbar},\qquad W(0)=1.
\]

Integrating twice by iteration and averaging, the first-order term vanishes because \(\langle U\rangle_g=0\). To second order, therefore, \(\ln\langle W\rangle_g=-g(t)\), with

\[
g(t)=\frac1{\hbar^2}\int_0^td\tau_1\int_0^{\tau_1}d\tau_2\,\langle U(\tau_1)U(\tau_2)\rangle_g
=\frac1{\hbar^2}\int_0^t(t-s)C(s)\,ds .
\]

Here \(C(s)=\langle U(s)U(0)\rangle_g\). The thermal state commutes with \(H_g\), so the average depends on \(s=\tau_1-\tau_2\) alone, and each \(s\) occurs over a length \(t-s\).

## From spectral density to \(g(t)\)

With \(q_j(t)=\sqrt{\hbar/2\omega_j}\,(a_je^{-i\omega_jt}+a_j^\dagger e^{i\omega_jt})\) and mean occupation \(n_j=1/(e^{\hbar\omega_j/kT}-1)\),

\[
\langle q_j(t)q_j(0)\rangle=\frac{\hbar}{2\omega_j}
\left[(n_j+1)e^{-i\omega_jt}+n_je^{i\omega_jt}\right]
=\frac{\hbar}{2\omega_j}\left[\coth\frac{\hbar\omega_j}{2kT}\cos\omega_jt-i\sin\omega_jt\right],
\]

because \(2n_j+1=\coth(\hbar\omega_j/2kT)\). Different modes are uncorrelated. The prefactor \(\omega_j^4d_j^2\hbar/2\omega_j\) equals \(\hbar^2\omega_j^2S_j\), hence

\[
C(t)=\frac{\hbar^2}{\pi}\int_0^\infty J(\omega)
\left[\coth\frac{\hbar\omega}{2kT}\cos\omega t-i\sin\omega t\right]d\omega .
\]

Integration by parts gives

\[
\int_0^t(t-s)\cos\omega s\,ds=\frac{1-\cos\omega t}{\omega^2},\qquad
\int_0^t(t-s)\sin\omega s\,ds=\frac{\omega t-\sin\omega t}{\omega^2}.
\]

The factor \(-i\) reverses the sign of the second result:

\[
g(t)=\frac1\pi\int_0^\infty\frac{J(\omega)}{\omega^2}
\left[\coth\frac{\hbar\omega}{2kT}(1-\cos\omega t)+i(\sin\omega t-\omega t)\right]d\omega .
\]

A finite \(\lambda\) is enough for convergence at finite \(t\). At small \(\omega\) the real part of the integrand behaves as \(J/\omega\), and at large \(\omega\) the slowest-falling term is also proportional to \(J/\omega\).

## Why the result is exact

So far the logarithm has been cut at second order. For displaced oscillators nothing was lost, for two reasons.

**The time ordering gives a numerical factor.** \(U(t)\) is linear in \(a_j,a_j^\dagger\), so \([U(\tau_1),U(\tau_2)]\) is a number. Put \(X(t)=-(i/\hbar)\int_0^tU(\tau)d\tau\). When commutators are numbers, \(e^{A+B}=e^Ae^Be^{-[A,B]/2}\). Applying this with \(A=\dot X\,dt\) and \(B=X\) gives

\[
\frac{d}{dt}e^X=\left(\dot X-\tfrac12[\dot X,X]\right)e^X
=\left(\dot X+\frac1{2\hbar^2}\int_0^t[U(t),U(\tau)]d\tau\right)e^X .
\]

The equation to be solved is \(\dot W=\dot XW\). The extra term is removed by a numerical factor:

\[
W=e^{X}\exp\left\{-\frac1{2\hbar^2}\int_0^td\tau_1\int_0^{\tau_1}d\tau_2\,[U(\tau_1),U(\tau_2)]\right\}.
\]

**The thermal average of \(e^X\) is Gaussian.** \(X\) is a sum over modes of terms \(A=\alpha a^\dagger-\alpha^*a\), so its average factorizes. For one mode let \(f(x)=\langle e^{xA}\rangle\), \(y=\hbar\omega/kT\), and let \(\rho\) be the thermal density operator. The commutators are

\[
[a,e^{xA}]=x\alpha e^{xA},\qquad [a^\dagger,e^{xA}]=x\alpha^*e^{xA}.
\]

From \(a\rho=e^{-y}\rho a\) and the cyclic property of the trace, \(\langle e^{xA}a\rangle=e^{-y}\langle ae^{xA}\rangle\). Likewise \(\langle e^{xA}a^\dagger\rangle=e^{y}\langle a^\dagger e^{xA}\rangle\). Averaging the two commutators then gives

\[
\langle ae^{xA}\rangle=\frac{x\alpha f}{1-e^{-y}}=(n+1)x\alpha f,\qquad
\langle a^\dagger e^{xA}\rangle=\frac{x\alpha^*f}{1-e^{y}}=-nx\alpha^*f .
\]

Therefore \(f'=\alpha\langle a^\dagger e^{xA}\rangle-\alpha^*\langle ae^{xA}\rangle=-x|\alpha|^2(2n+1)f\). With \(f(0)=1\) and \(\langle A^2\rangle=-|\alpha|^2(2n+1)\), this integrates to \(\langle e^A\rangle=e^{\langle A^2\rangle/2}\). The product over modes gives \(\langle e^X\rangle=e^{\langle X^2\rangle/2}\).

Write \(U_i=U(\tau_i)\). Folding the square integration region of \(\langle X^2\rangle\) onto \(\tau_1>\tau_2\) yields

\[
\ln\langle W\rangle=-\frac1{2\hbar^2}\int_0^td\tau_1\int_0^{\tau_1}d\tau_2
\left\langle(U_1U_2+U_2U_1)+(U_1U_2-U_2U_1)\right\rangle=-g(t).
\]

Thus \(\Phi_A(t)=e^{-i\omega_vt-g(t)}\) with no remainder.

The proof needs a gap linear in the coordinates. If a frequency changes on excitation, the gap contains \(q^2\), its commutators are operators, and the proof fails. As an example, take a ground-state mode of 600 cm⁻¹ with \(S=0.8\) (defined with the ground-state frequency) at 500 K, and reduce its frequency by a factor 0.8 in e. Diagonalization in 60 oscillator functions gives \(|\Phi_A|=0.337\) at 20 fs. The second cumulant, built from the true mean and correlation function of this gap, misses the complex value of \(\Phi_A\) by 0.184 in modulus.

## Emission and the Stokes shift

The emission lineshape is

\[
\sigma_F(\omega)=\frac1{2\pi}\int_{-\infty}^{\infty}e^{-i\omega t}\Phi_F(t)\,dt,\qquad
\Phi_F(t)=\langle e^{iH_et/\hbar}e^{-iH_gt/\hbar}\rangle_e .
\]

In e the natural coordinate is \(q_j'=q_j-d_j\), for which

\[
H_e-H_g=E_{00}+\lambda-\sum_j\omega_j^2d_j^2-\sum_j\omega_j^2d_jq_j'
=(\hbar\omega_v-2\lambda)+U' .
\]

The sum \(\sum_j\omega_j^2d_j^2\) is \(2\lambda\). \(U'\) has the same thermal correlation function in e as \(U\) has in g. Here \(H_g=H_e-(\hbar\omega_v-2\lambda)-U'\), so the perturbation is \(-U'\), but \(g\) is quadratic in it. The previous proof gives

\[
\Phi_F(t)=\exp[i(\omega_v-2\lambda/\hbar)t-g(t)].
\]

Since \(\Phi_A(t)=\int\sigma_Ae^{-i\omega t}d\omega\), the mean absorption frequency is \(i\dot\Phi_A(0)\). Emission has the opposite sign of the exponent, and its mean is \(-i\dot\Phi_F(0)\). With \(\dot g(0)=0\),

\[
\langle E\rangle_A=\hbar\omega_v,\qquad \langle E\rangle_F=\hbar\omega_v-2\lambda,\qquad
\langle E\rangle_A-\langle E\rangle_F=2\lambda .
\]

One \(\lambda\) is the vibrational energy released in e after vertical absorption; the other is released in g after vertical emission. In this model the shift is independent of temperature. It separates the means, which need not coincide with the maxima.

With \(\hbar\omega_v=E_{00}+\lambda\), the integrand of \(\sigma_A\) at \(\omega=E_{00}/\hbar+\delta\) and that of \(\sigma_F\) at \(\omega=E_{00}/\hbar-\delta\) are both \(e^{i(\delta-\lambda/\hbar)t-g(t)}\). The two lineshapes are therefore mirror images about \(E_{00}\): \(\sigma_F(E_{00}/\hbar-\delta)=\sigma_A(E_{00}/\hbar+\delta)\).

## Variance and its classical limit

Apart from the phase of the mean, the absorption correlation function is \(e^{-g}\). Its logarithm begins

\[
-g(t)=-\frac{m_2t^2}{2\hbar^2}+\frac{i\,m_3t^3}{6\hbar^3}+\cdots ,
\]

where \(m_2,m_3\) are the second and third central moments in energy. If the integrals exist,

\[
m_2=C(0)=\frac{\hbar^2}{\pi}\int_0^\infty J\coth\frac{\hbar\omega}{2kT}\,d\omega,\qquad
m_3=\frac{\hbar^3}{\pi}\int_0^\infty\omega J\,d\omega .
\]

Emission has the same \(m_2\) and the opposite \(m_3\). An exact second cumulant therefore does not make the line Gaussian.

For the classical limit put \(x=\hbar\omega/2kT\). The expansion

\[
x\coth x=1+2\sum_{n=1}^\infty\frac{x^2}{x^2+n^2\pi^2}
\]

shows that \(1\le x\coth x\le1+x^2/3\), because \(\sum n^{-2}=\pi^2/6\). Writing \(\coth x=(x\coth x)/x\) in \(m_2\) gives

\[
0\le m_2-2\lambda kT\le\frac{\hbar^3}{6\pi kT}\int_0^\infty\omega J\,d\omega=\frac{m_3}{6kT}.
\]

Thus \(m_2\to2\lambda kT\) when \(kT\) is large compared with the vibrational quanta that carry the coupling. Classically, \(\langle q_j^2\rangle=kT/\omega_j^2\) gives the same result directly: \(\sum_j\omega_j^4d_j^2\,kT/\omega_j^2=2\lambda kT\).

High-frequency modes spoil the limit. For modes of 600 and 1070 cm⁻¹ with \(S=0.8\) and 0.4 at 500 K, \(\lambda=908\) cm⁻¹. The variance is \(9.15\times10^5\) cm⁻², whereas \(2\lambda kT=6.31\times10^5\) cm⁻².

A Drude density, \(J=(2\lambda/\hbar)\omega\gamma/(\omega^2+\gamma^2)\) with relaxation rate \(\gamma\), has finite \(\lambda\). Its \(J\) falls as \(1/\omega\), however, so the quantum variance diverges logarithmically. The value \(2\lambda kT\) is then the variance of the classical model alone.

## When the line is Gaussian

If \(e^{-g}\) decays before the bath moves, that is, if \(\sqrt{m_2}\gg\hbar\omega\) for the relevant modes, then \(g\approx m_2t^2/2\hbar^2\). This holds over the initial decay. If \(e^{-g}\) stays small afterwards, as for the continuous bath of the worked example below, the line is nearly Gaussian, with full width at half maximum \(\sqrt{8\ln2\,m_2}\). For a single undamped mode \(|e^{-g}|\) returns to 1 after each period, the spectrum is a set of separate lines, and the Gaussian describes only their envelope.

The opposite limit can be seen with the Ohmic density

\[
J(\omega)=\pi\frac{\lambda}{\hbar}\frac{\omega}{\omega_c}e^{-\omega/\omega_c}.
\]

At long times \(\sin(\omega t)/\omega\) acts on smooth functions of \(\omega\ge0\) as a weight \(\pi/2\) at \(\omega=0\). Hence

\[
\mathrm{Re}\,\dot g\to\frac12\lim_{\omega\to0}J\coth\frac{\hbar\omega}{2kT}
=\frac{\pi\lambda kT}{\hbar^2\omega_c}\equiv\Gamma,\qquad
\mathrm{Im}\,\dot g\to-\frac{\lambda}{\hbar}.
\]

The function \(J\coth(\hbar\omega/2kT)\) varies on the smaller of the scales \(\omega_c\) and \(kT/\hbar\), so the real part reaches its limit only for \(t\) long compared with \(1/\omega_c\) and at least of order \(\hbar/kT\). The imaginary part contains no temperature: here \(\mathrm{Im}\,\dot g=-(\lambda/\hbar)\,\omega_c^2t^2/(1+\omega_c^2t^2)\), which needs \(t\gg1/\omega_c\) alone. When \(\Gamma\) is small compared with both \(\omega_c\) and \(kT/\hbar\) (the second condition is \(\pi\lambda\ll\hbar\omega_c\)), and, for \(kT\ll\hbar\omega_c\), the early zero-point contribution to \(\mathrm{Re}\,g\), about \((\lambda/\hbar\omega_c)\ln(\hbar\omega_c/2\pi kT)\), is also small, most of the decay is exponential, and the line centre approaches a Lorentzian of full width \(2\hbar\Gamma=2\pi\lambda kT/\hbar\omega_c\). The imaginary part moves this centre from \(\hbar\omega_v\) to \(E_{00}\) in absorption, and by mirror symmetry emission is centred there too. The maxima then nearly coincide although the means still differ by \(2\lambda\).

## Worked example and implementation

Take the Ohmic density with \(\lambda=400\) cm⁻¹, \(\hbar\omega_c=50\) cm⁻¹ and \(T=300\) K, so that \(kT=208.5\) cm⁻¹. These are model parameters. With energies in cm⁻¹, replace \(t/\hbar\) by \(s=2\pi ct\) in cm, so that energy times \(s\) is a phase.

The frequency integral was done by Gauss-Legendre quadrature up to \(30\omega_c\). Coding \(1-\cos\omega t\) as \(2\sin^2(\omega t/2)\) avoids cancellation at small argument. At 20 fs, \(g=1.188-0.017i\), while the quadratic approximation gives 1.195: the modulation is slow.

Because \(g(-t)=g^*(t)\), the absorption spectrum needs positive times alone:

\[
\sigma_A(\omega)=\frac1\pi\mathrm{Re}\int_0^\infty e^{i(\omega-\omega_v)t-g(t)}dt .
\]

For emission, replace \(\omega_v\) by \(\omega_v-2\lambda/\hbar\) and \(g\) by \(g^*\). The trapezoidal rule, with half weight at \(t=0\), was used up to \(s=0.03\) cm in steps of \(10^{-4}\) cm. The step \(\Delta s\) repeats the spectrum with period \(2\pi/\Delta s\), which must exceed the energy range. For a finite set of undamped modes \(e^{-g}\) does not decay to zero permanently, and a separate broadening must be supplied.

The moments follow by hand:

\[
2\lambda=800\ \mathrm{cm^{-1}},\qquad
2\lambda kT=800\times208.51\approx1.668\times10^5\ \mathrm{cm^{-2}},
\]

\[
m_3=2\lambda(\hbar\omega_c)^2=2.0\times10^6\ \mathrm{cm^{-3}},\qquad
\frac{m_3}{6kT}\approx1599\ \mathrm{cm^{-2}}.
\]

Quadrature gives \(m_2=1.684\times10^5\) cm⁻², an excess of 1581 cm⁻² over the classical value and within the bound. The standard deviation is 410 cm⁻¹, against 408 cm⁻¹ classically. The computed full width is 961 cm⁻¹, about 0.6% below the 966 cm⁻¹ given by \(\sqrt{8\ln2\,m_2}\). Its closeness to the 962 cm⁻¹ of a Gaussian with the classical variance is a cancellation between that non-Gaussian narrowing and the quantum excess of the variance. It depends on the value of \(\lambda\): the relative excess is independent of \(\lambda\) while the relative narrowing falls roughly as \(1/\lambda\), and with \(\lambda=100\) cm⁻¹ the width is 472 cm⁻¹ against a classical 481 cm⁻¹. At 30 K the quantum and classical variances no longer agree: \(m_2=2.70\times10^4\) cm⁻², while \(2\lambda kT=1.67\times10^4\) cm⁻².

The means are 800 cm⁻¹ apart, but the maxima are 788 cm⁻¹ apart. The third moment accounts for this. To first order in \(m_3\), the logarithm of a nearly Gaussian line at offset \(\epsilon\) from its mean is, up to a constant,

\[
-\frac{\epsilon^2}{2m_2}+\frac{m_3}{6m_2^{3/2}}\left(\frac{\epsilon^3}{m_2^{3/2}}-\frac{3\epsilon}{m_2^{1/2}}\right),
\]

since the factor \(1+im_3t^3/6\hbar^3\) in time adds \(-m_3/6\) times the third energy derivative of the Gaussian. The maximum lies at \(\epsilon\approx-m_3/2m_2=-5.9\) cm⁻¹ in absorption and at \(+5.9\) cm⁻¹ in emission, which reduces the separation by about 12 cm⁻¹.

For a fast, weakly coupled bath with \(\lambda=1\) cm⁻¹ and \(\hbar\omega_c=100\) cm⁻¹ at 300 K, the variance is 432 cm⁻², close to \(2\lambda kT=417\) cm⁻². The computed full width is nevertheless 12.5 cm⁻¹, near the Lorentzian limit of 13.1 cm⁻¹ and far below the 48.1 cm⁻¹ of a Gaussian with the classical variance. A variance of \(2\lambda kT\) does not by itself fix the observed width.
